**Poole-Frenkel lowering for a trap of charge +e**

The program tests the Gaussian-unit result Δ = 2(e³F/ε)^(1/2) for the lowering of the escape barrier, and r₀ = (e/(εF))^(1/2) for the distance of the saddle from the trap. Here e is the elementary charge, F the field magnitude inside the medium and ε the relative permittivity. The program asserts that direct numerical maximization of the SI potential along the axis gives the same height and position. Finite differences confirm that the gradient vanishes there and that the curvatures are those of a saddle. A connectivity search on a plane through the axis finds the lowest escape energy without assuming where the pass lies. Further maximizations confirm that the lowering halves at a quarter of the field or at four times the permittivity. For F = 1.0×10⁸ V/m and ε = 4, the output shows a lowering of 0.3795 eV and a saddle distance of 1.897 nm. The directional average, the neutral trap and the effect of a neighbouring trap are not tested by the program.

## Numerical check

```python
"""Poole-Frenkel lowering for an electron leaving a trap of charge +e.

Result under test (Gaussian units):
    lowering = 2*sqrt(e**3 * F / eps), saddle distance = sqrt(e/(eps*F))
e: elementary charge; F: magnitude of the field inside the medium;
eps: relative permittivity. The electron is pushed towards +z.
Energies are measured from the zero-field band edge at the trap.
The numerical tests use the SI potential in eV and nm.
"""
import numpy as np
from scipy import constants as const
from scipy.ndimage import label
from scipy.optimize import minimize_scalar

field_si = 1.0e8          # V/m
eps = 4.0
trap_depth = 1.0          # eV, chosen
temperature = 300.0       # K, chosen

# Gaussian evaluation of the derived formulas
charge_esu = const.e * const.c * 10.0
field_gauss = field_si / (const.c * 1.0e-4)
erg_in_ev = 1.0e-7 / const.e
saddle_cm = np.sqrt(charge_esu / (eps * field_gauss))
saddle_nm = saddle_cm * 1.0e7
lowering_erg = 2.0 * np.sqrt(charge_esu**3 * field_gauss / eps)
lowering_ev = lowering_erg * erg_in_ev


def potential(x, y, z, field=field_si, permittivity=eps):
    """SI potential energy in eV; coordinates in nm, field in V/m."""
    coulomb = const.e * 1.0e9 / (4 * np.pi * const.epsilon_0 * permittivity)
    radius = np.sqrt(x**2 + y**2 + z**2)
    return -coulomb / radius - field * 1.0e-9 * z


def axial_maximum(field=field_si, permittivity=eps):
    """Numerical position (nm) and lowering (eV) of the axial maximum."""
    found = minimize_scalar(
        lambda z: -potential(0.0, 0.0, z, field, permittivity),
        bounds=(0.1, 20.0), method="bounded", options={"xatol": 1e-9})
    return found.x, found.fun


# Height and position from direct maximization
numeric_position, numeric_lowering = axial_maximum()
assert abs(numeric_position / saddle_nm - 1) < 1e-5
assert abs(numeric_lowering / lowering_ev - 1) < 1e-8

# Gradient and curvatures at the predicted point by finite differences
point = np.array([0.0, 0.0, saddle_nm])
step = 1.0e-3
gradient, curvature = [], []
for axis in range(3):
    shift = np.zeros(3)
    shift[axis] = step
    plus, minus = potential(*(point + shift)), potential(*(point - shift))
    gradient.append((plus - minus) / (2 * step))
    curvature.append((plus - 2 * potential(*point) + minus) / step**2)
unit_curvature = charge_esu**2 / (eps * saddle_cm**3) * erg_in_ev * 1e-14
assert np.max(np.abs(gradient)) < 1e-6
assert np.allclose(curvature, unit_curvature * np.array([1, 1, -2]),
                   rtol=1e-4)

# Lowest energy connecting the trap region to the outside
grid = np.linspace(-6.0, 6.0, 600)   # even count avoids the origin
x_grid, z_grid = np.meshgrid(grid, grid, indexing="ij")
energy_map = potential(x_grid, 0.0, z_grid)


def is_connected(energy):
    regions, _ = label(energy_map < energy)
    inside, outside = regions[300, 300], regions[300, -1]
    assert inside > 0 and outside > 0
    return inside == outside


closed, opened = -0.6, -0.1
assert not is_connected(closed) and is_connected(opened)
for _ in range(18):
    middle = 0.5 * (closed + opened)
    if is_connected(middle):
        opened = middle
    else:
        closed = middle
pass_energy = 0.5 * (closed + opened)
# The grid spacing displaces the sampled pass by less than 1e-4 eV
assert abs(pass_energy + lowering_ev) < 1e-4

# Scaling from fresh numerical maximizations
_, lowering_weak_field = axial_maximum(field=field_si / 4)
_, lowering_high_eps = axial_maximum(permittivity=4 * eps)
assert abs(lowering_weak_field / numeric_lowering - 0.5) < 1e-8
assert abs(lowering_high_eps / numeric_lowering - 0.5) < 1e-8

# The numerical value claimed for the exercise
assert round(numeric_lowering, 2) == 0.38

coulomb_part = -charge_esu**2 / (eps * saddle_cm) * erg_in_ev
field_part = -charge_esu * field_gauss * saddle_cm * erg_in_ev
assert abs(coulomb_part - field_part) < 1e-10
thermal_energy = const.k * temperature / const.e
remaining_barrier = trap_depth - lowering_ev
boltzmann_gain = np.exp(lowering_ev / thermal_energy)

print(f"Field: {field_si:.1e} V/m")
print(f"Relative permittivity: {eps:.1f} (dimensionless)")
print(f"Elementary charge: {charge_esu:.4e} statC")
print(f"Field in Gaussian units: {field_gauss:.2f} statV/cm")
print(f"Saddle distance: {saddle_cm:.4e} cm")
print(f"Saddle distance, converted: {saddle_nm:.3f} nm")
print(f"Coulomb energy at saddle: {coulomb_part:.4f} eV")
print(f"Field energy at saddle: {field_part:.4f} eV")
print(f"Lowering from formula: {lowering_erg:.4e} erg")
print(f"Lowering, converted: {lowering_ev:.4f} eV")
print(f"Lowering from numerical maximum: {numeric_lowering:.4f} eV")
print(f"Lowest pass from connectivity search: {pass_energy:.4f} eV")
print(f"Lowering at one quarter of the field: {lowering_weak_field:.4f} eV")
print(f"Lowering at four times eps: {lowering_high_eps:.4f} eV")
print(f"Chosen zero-field trap depth: {trap_depth:.2f} eV")
print(f"Remaining barrier: {remaining_barrier:.4f} eV")
print(f"Chosen temperature: {temperature:.0f} K")
print(f"Thermal energy: {thermal_energy:.5f} eV")
print(f"Boltzmann factor gain: {boltzmann_gain:.2e} (dimensionless)")
print("OK")
```

Output:

```
Field: 1.0e+08 V/m
Relative permittivity: 4.0 (dimensionless)
Elementary charge: 4.8032e-10 statC
Field in Gaussian units: 3335.64 statV/cm
Saddle distance: 1.8973e-07 cm
Saddle distance, converted: 1.897 nm
Coulomb energy at saddle: -0.1897 eV
Field energy at saddle: -0.1897 eV
Lowering from formula: 6.0798e-13 erg
Lowering, converted: 0.3795 eV
Lowering from numerical maximum: 0.3795 eV
Lowest pass from connectivity search: -0.3795 eV
Lowering at one quarter of the field: 0.1897 eV
Lowering at four times eps: 0.1897 eV
Chosen zero-field trap depth: 1.00 eV
Remaining barrier: 0.6205 eV
Chosen temperature: 300 K
Thermal energy: 0.02585 eV
Boltzmann factor gain: 2.37e+06 (dimensionless)
OK
```
